\section*{Which vertices do I use when I change the smearing of a phonon calculation?}

For monolayer TaS$_2$ I have self-consistent force constants at a Fermi--Dirac smearing of 0.3 eV, and I want them at lower smearing. I can recompute the non-interacting response $\chi$, but I don't want to repeat the self-consistent screening. The electronic part is $\Pi=g_b^T\chi g$, with one bare and one screened vertex, so I would correct it by $g_b^T\,\Delta\chi\,g$. A colleague puts the screened $g$ on both sides. Doesn't that count the screening twice? Is there a model small enough to check by hand?

\section*{Answer}

Use the screened vertex on both sides. The product $g^T\chi g$ does double count, but the surplus cancels from the difference you need.

\textbf{General statement.} Let $x=(\sigma,\omega)$ denote smearing and frequency, and let the subscript $0$ denote your reference $(\sigma_0,0)$. I assume that the bare vertex $g_b$, the static Hartree-exchange-correlation kernel $K$, the one-particle states and the ground-state density do not change with $x$. I also assume a real basis and time-reversal symmetry, so that $K$ and $\chi_x$ are symmetric. The induced density $\rho_x$ and the screened vertex $g_x$ obey
\begin{equation}
\rho_x=\chi_x g_x,\qquad g_x=g_b+K\rho_x .
\end{equation}
Now take a trial density $\rho$ and define
\begin{equation}
P_x[\rho]=(g_b+K\rho)^T\chi_x(g_b+K\rho)-\rho^TK\rho .
\end{equation}
Its first variation contains the factor $\chi_x(g_b+K\rho)-\rho$, which vanishes at $\rho=\rho_x$. With $g_b=g_x-K\chi_xg_x$, the stationary value is
\begin{equation}
P_x[\rho_x]=g_x^T\chi_xg_x-g_x^T\chi_xK\chi_xg_x=g_b^T\chi_xg_x=\Pi_x .
\end{equation}
The last term of $P_x$ removes the double counting. If you freeze $\rho=\rho_0$, that term is the same at $x$ and at the reference, so
\begin{equation}
P_x[\rho_0]-P_0[\rho_0]=g_0^T\,\Delta\chi\,g_0,\qquad \Delta\chi=\chi_x-\chi_0 .
\end{equation}

To get the errors, eliminate $g_b$ from $\Pi_x=g_x^T\chi_xg_b$ with $g_b=g_0-K\chi_0g_0$, and from $\Pi_0=g_b^T\chi_0g_0$ with $g_b^T=g_x^T-g_x^T\chi_xK$. Subtracting gives
\begin{equation}
\Pi_x-\Pi_0=g_x^T\,\Delta\chi\,g_0 .
\end{equation}
With $d=\rho_x-\rho_0$, the definitions also give $\Delta\chi\,g_0=(1-\chi_xK)d$. Hence
\begin{align}
g_0^T\Delta\chi\,g_0-(\Pi_x-\Pi_0)&=-d^TK(1-\chi_xK)\,d,\\
g_b^T\Delta\chi\,g_0-(\Pi_x-\Pi_0)&=-\rho_x^TK(1-\chi_xK)\,d .
\end{align}
Your colleague's error is of second order in $d$, and yours is of first order.

\textbf{Two-site model.} Put two electrons, with spin, on two sites with hopping $t$. A displacement $u$ and the density difference $n=n_1-n_2$ set the mean-field Hamiltonian
\begin{equation}
h=\begin{pmatrix}v&-t\\-t&-v\end{pmatrix},\qquad v=g_bu+Kn,\qquad K>0 .
\end{equation}
The levels are $\pm\sqrt{t^2+v^2}$, so a chemical potential of zero keeps two electrons at every smearing. At rest ($u=0$), $n$ and $v=Kn$ would need opposite signs, so $n=0$. The one-particle states and the site densities at rest are thus independent of $\sigma$, as the general statement assumed.

The levels $\pm t$ differ in occupation by $\tanh(t/2\sigma)$ per spin, and the perturbation couples them with matrix element $v$. For $\hbar\omega<2t$ linear response gives
\begin{equation}
\chi_x=-\frac{2}{t}\tanh\!\left(\frac{t}{2\sigma}\right)\frac{4t^2}{4t^2-\hbar^2\omega^2},
\qquad
\Pi_x=\frac{g_b^2\chi_x}{1-K\chi_x} .
\end{equation}
All quantities are now scalars, and the two estimates, divided by the true change, are
\begin{equation}
\frac{g_0^2\Delta\chi}{\Pi_x-\Pi_0}=\frac{1-K\chi_x}{1-K\chi_0},\qquad
\frac{g_bg_0\Delta\chi}{\Pi_x-\Pi_0}=1-K\chi_x .
\end{equation}
As $\chi_x\to\chi_0$, the first ratio tends to 1. The second tends to $1-K\chi_0>1$, so a smaller step does not cure it.

\textbf{Numbers.} I assume $t=0.1$ eV, $K=0.5$ eV and $g_b=2$ eV/\AA. These are model parameters, not values for TaS$_2$. At the reference, $1-K\chi_0=2.65$ and $g_0=0.754$ eV/\AA. The last row of the table keeps the reference smearing and uses an assumed phonon energy. Changes of $\Pi$ are in eV/\AA$^2$.

\begin{center}
\begin{tabular}{ccccc}
$\sigma$ (eV) & $\hbar\omega$ (eV) & $\Pi_x-\Pi_0$ & $g_0^2\Delta\chi$ & $g_bg_0\Delta\chi$\\
\hline
0.275 & 0 & −0.159 & −0.167 & −0.444\\
0.25 & 0 & −0.327 & −0.367 & −0.973\\
0.2 & 0 & −0.698 & −0.908 & −2.41\\
0.3 & 0.05 & −0.120 & −0.125 & −0.332
\end{tabular}
\end{center}

In every row the doubly screened estimate is the closer one. From the first row to the second, $d$ grows by a factor of 2.06. The error with two screened vertices grows by 4.52, and the error with one bare vertex by 2.26. These are the quadratic and linear laws above, each multiplied by the change in its prefactor.

For your calculation, under the stated assumptions, add $g_0^T\Delta\chi\,g_0$ to the self-consistent force constants at $\sigma_0$.